# Charge-Sheet Current of a Long MOSFET from Drift and Diffusion

## 1. The question

A long n-channel transistor carries electrons from source to drain in a thin layer under its gate oxide. Well above threshold the electrons are plentiful and mostly drift in the lateral field. Below threshold they are few and the surface potential is nearly flat along the channel, yet a current flows, by diffusion. One current formula covers both regimes if drift and diffusion are kept together and the end points are surface potentials rather than terminal voltages.

Let $x$ point into the silicon and $y$ run from source ($y=0$) to drain ($y=L$); the width is $W$. The p-type body has uniform acceptor density $N_A$. All voltages and potentials are measured from the neutral body, and $\psi(y)$ is the potential at the silicon surface. The elementary charge is $e$, the thermal voltage is $\phi_t=kT/e$, and $\phi_F=\phi_t\ln(N_A/n_i)$. The drain current $I$ is positive when conventional current flows from drain to source.

## 2. Charge under the gate

We assume a gradual channel: the field varies much faster along $x$ than along $y$, so each position $y$ can be treated as a one-dimensional capacitor. The gate voltage beyond flat band divides between silicon and oxide. With
$$G=V_G-V_{FB},$$
the oxide drop, measured from its flat-band value, is $G-\psi$, and Gauss's law gives the magnitude of the silicon charge per area,
$$|Q_s|=C_{ox}(G-\psi).\tag{1}$$
A fixed oxide charge $Q_f$ at the interface enters through $V_{FB}=\phi_{ms}-Q_f/C_{ox}$, where $\phi_{ms}$ is the gate-to-body work-function difference in volts. Interface traps, whose charge follows $\psi$, are not included.

For Boltzmann statistics, with a flat hole quasi-Fermi level and an electron quasi-Fermi splitting $V$, the carrier densities are
$$p=N_Ae^{-\psi/\phi_t},\qquad n=N_Ae^{(\psi-2\phi_F-V)/\phi_t}.$$
Poisson's equation is $\psi_{xx}=(e/\varepsilon_s)(N_A+n-p)$. Multiply it by $2\psi_x$ and integrate from the neutral body, where potential and field vanish, to the surface:
$$E_s^2=\frac{2eN_A}{\varepsilon_s}\Big[\psi-\phi_t+\phi_te^{-\psi/\phi_t}+\phi_te^{-(2\phi_F+V)/\phi_t}\big(e^{\psi/\phi_t}-1\big)\Big].$$
When $\psi$ is several $\phi_t$, the hole exponential and the $-1$ are negligible. The minority density in the neutral body, equally small, was left out from the start. Since $|Q_s|=\varepsilon_sE_s$, equation (1) becomes
$$(G-\psi)^2=\gamma^2\Big[\psi-\phi_t+\phi_te^{(\psi-2\phi_F-V)/\phi_t}\Big],\qquad \gamma=\frac{\sqrt{2e\varepsilon_sN_A}}{C_{ox}}.\tag{2}$$
As $\psi$ rises, $G-\psi$ falls and the square root of the right side grows, so the physical root is unique. The source and drain regions fix the splitting at the channel ends: $V=V_S$ gives $\psi_0$, and $V=V_D$ gives $\psi_L$.

**The sheet approximation.** Place the electrons in a layer of zero thickness at the surface, with no potential drop across it. The silicon beneath then contains only acceptors and holes. Its charge is what (2) gives without the electron term, $|Q_b|=\gamma C_{ox}\sqrt{\psi-\phi_t}$. The electron charge, expressed as a voltage, is the remainder:
$$q\equiv\frac{|Q_i|}{C_{ox}}=G-\psi-\gamma\sqrt{\psi-\phi_t}.\tag{3}$$
Its slope is
$$\frac{dq}{d\psi}=-m,\qquad m(\psi)=1+\frac{\gamma}{2\sqrt{\psi-\phi_t}}.$$

## 3. Drift plus diffusion

The electron current density along $+y$ is
$$J_y=e\mu nE_y+eD\frac{\partial n}{\partial y}
=-e\mu n\frac{\partial\psi}{\partial y}+e\mu\phi_t\frac{\partial n}{\partial y},$$
using $E_y=-\partial\psi/\partial y$ and the Einstein relation $D=\mu\phi_t$. Integrating over depth and width replaces $en$ by $|Q_i|$. The drain current is counted along $-y$, which reverses both signs:
$$I=\mu WC_{ox}\left(q\frac{d\psi}{dy}-\phi_t\frac{dq}{dy}\right).\tag{4}$$
Towards a positively biased drain $\psi$ rises and $q$ falls, so both terms are positive.

Without generation, recombination or gate current, $I$ is independent of $y$. With constant mobility, integrating (4) from $0$ to $L$ gives
$$I=\beta\left[\int_{\psi_0}^{\psi_L}q\,d\psi+\phi_t(q_0-q_L)\right],\qquad \beta=\mu C_{ox}\frac WL.\tag{5}$$
The first term is drift, the second diffusion. From (3), the drift integral has the antiderivative
$$G\psi-\tfrac12\psi^2-\tfrac23\gamma(\psi-\phi_t)^{3/2}.$$
The diffusion term is the difference between drain and source of
$$-\phi_tq=-\phi_tG+\phi_t\psi+\phi_t\gamma\sqrt{\psi-\phi_t},$$
in which the constant $-\phi_tG$ cancels. Adding the two,
$$\boxed{I=\beta\,[F(\psi_L)-F(\psi_0)]}$$
$$F(\psi)=(G+\phi_t)\psi-\frac{\psi^2}{2}-\frac{2\gamma}{3}(\psi-\phi_t)^{3/2}+\phi_t\gamma(\psi-\phi_t)^{1/2}.\tag{6}$$

**Potential along the channel.** Stopping the integration at $y$ gives
$$\frac yL=\frac{F(\psi)-F(\psi_0)}{F(\psi_L)-F(\psi_0)}.\tag{7}$$
Because $F'(\psi)=q+\phi_tm$ is positive wherever $q\ge0$, each $y$ has one $\psi$. The lateral slope is $d\psi/dy=I/(\beta LF')$, so the potential steepens as the charge thins.

## 4. Weak inversion

Write $A=\psi-\phi_t$ and $B=\phi_te^{(\psi-2\phi_F-V)/\phi_t}$. Equations (2) and (3) give
$$q=\gamma\big(\sqrt{A+B}-\sqrt A\big)=\frac{\gamma B}{\sqrt{A+B}+\sqrt A}.$$
If $B\ll A$, then $q\approx\gamma B/(2\sqrt A)$, and (2) reduces to $G-\psi=\gamma\sqrt{\psi-\phi_t}$. This no longer contains $V$, so $\psi$ is nearly the same at both ends. By (3) the remaining difference is at most about $q_0/m$. If that is also small against $\phi_t$, then $q_L\approx q_0e^{-V_{DS}/\phi_t}$, where $V_{DS}=V_D-V_S$.

To compare the two parts of (5), use $d\psi=-dq/m$ with $m$ nearly constant. Drift gives $(q_0^2-q_L^2)/(2m)$ and diffusion $\phi_t(q_0-q_L)$. Their ratio is $(q_0+q_L)/(2m\phi_t)$, so diffusion dominates when $q_0\ll2m\phi_t$. Then
$$I\approx\beta\phi_tq_0\big(1-e^{-V_{DS}/\phi_t}\big).\tag{8}$$

The gate swing $S$ is the gate voltage needed per decade of current. Here $d\psi/dV_G=1/m$ and $\ln q_0=\psi/\phi_t-\frac12\ln(\psi-\phi_t)+\text{const}$. Therefore
$$\frac{d\ln I}{dV_G}=\frac1m\left[\frac1{\phi_t}-\frac1{2(\psi-\phi_t)}\right],\qquad
S=\frac{m\phi_t\ln10}{1-\phi_t/[2(\psi-\phi_t)]}.\tag{9}$$

## 5. Strong inversion and saturation

When $q_0\gg2m\phi_t$, the same ratio shows that drift dominates the total. As $V_D$ rises, the electron term in (2) at the drain dies away, and $\psi_L$ approaches the root of $q=0$. Put $r=\sqrt{\psi_{sat}-\phi_t}$. Then $r^2+\gamma r-(G-\phi_t)=0$, and the positive root gives
$$\psi_{sat}=\phi_t+\left(-\frac\gamma2+\sqrt{\frac{\gamma^2}4+G-\phi_t}\right)^2.\tag{10}$$
This does not depend on $V_D$, so the current becomes constant once $V_D$ exceeds $\psi_{sat}-2\phi_F$ by several $\phi_t$.

At such a drain end $q\to0$, and (4) says that the current there is carried by diffusion, even though drift dominates the integral over the channel. The model also demands an unbounded carrier velocity there, because a finite current passes through a vanishing charge. The total current is useful in a long device, but the local picture at the drain is not.

A simpler formula follows if $\psi$ is pinned at $2\phi_F+V$, diffusion is dropped and $\sqrt{\psi-\phi_t}$ is replaced by $\sqrt\psi$. For $V_S=0$,
$$I_{pin}=\beta\left\{\Big(G-2\phi_F-\frac{V_D}2\Big)V_D-\frac{2\gamma}3\Big[(2\phi_F+V_D)^{3/2}-(2\phi_F)^{3/2}\Big]\right\}.\tag{11}$$
This formula applies only below saturation, while the pinned charge at the drain is still positive. In strong inversion the true $\psi_0$ lies above $2\phi_F$, so (11) assigns too much charge to the source end.

## 6. What the sheet leaves out

Now let the electron layer have depth. With $V$ uniform across the layer, $n\propto e^{(\psi-V)/\phi_t}$ gives $\phi_t\partial_yn=n(\partial_y\psi-\partial_yV)$. The drift parts cancel, leaving $J_y=-e\mu n\,dV/dy$ at every depth. Hence
$$I=\beta\int_{V_S}^{V_D}q_{deep}(V)\,dV,\tag{12}$$
where $q_{deep}$ is the electron charge integrated through the depth and divided by $C_{ox}$. This is the Pao–Sah double integral. The sheet result differs from it in two ways.

**A change of layer thickness.** Let $s=G-\psi$ and $b=\gamma\sqrt{\psi-\phi_t}$, so that $q=s-b$. Equation (2) reads $s^2-b^2=\gamma^2\phi_te^{(\psi-2\phi_F-V)/\phi_t}$. Taking the logarithmic differential and using $s^2-b^2=q(s+b)$,
$$dV=d\psi-\phi_t\,d\ln q-\phi_t\,d\ln(s+b).$$
Multiply by $q$. The first two terms reproduce (5). Since $d(s+b)=-[1-\gamma/(2\sqrt{\psi-\phi_t})]d\psi$, the third adds
$$\Delta=\phi_t\int_{\psi_0}^{\psi_L}\frac{q\,[1-\gamma/(2\sqrt{\psi-\phi_t})]}{s+b}\,d\psi\tag{13}$$
to the bracket in (5). The relation $q=(s^2-b^2)/(s+b)$ also says that $|Q_i|$ is $e$ times the surface density times a thickness $2\varepsilon_s\phi_t/(|Q_s|+|Q_b|)$. When $\gamma<2\sqrt{\psi-\phi_t}$, as in the example below, this equivalent thickness, which is not the mean depth of the electrons, grows towards the drain. For a given total charge, the diffusion term needs no correction for depth, because it uses only the gradient of that total; the change in the charge itself is treated below. The part missing here is drift, because (4) gives every electron the lateral field at the surface. In the example the normal field weakens towards the drain, so the potential at a fixed depth within the layer rises faster along $y$ than the surface potential, and the deeper electrons feel a stronger lateral field.

**Screened depletion charge.** Electrons of finite depth raise the field near the surface. A given potential drop then takes less distance and uncovers fewer acceptors. At fixed $\psi$, the electron charge is larger than (3) by
$$\delta=\frac\gamma2\int^{\psi}\left[\frac1{\sqrt{A'}}-\frac1{\sqrt{A'+B'}}\right]d\psi'.$$
The bracket matters only within a few $\phi_t$ of the surface potential in the regimes considered, so hold $A'$ at its surface value $A$. Put $z=B'/A$, for which $d\psi'=\phi_tdz/z$, and then $r=\sqrt{1+z}$:
$$\delta\approx\frac{\gamma\phi_t}{2\sqrt A}\int_1^{s/b}\frac{2\,dr}{r+1}
=\frac{\gamma\phi_t}{\sqrt A}\ln\frac{1+s/b}2.\tag{14}$$
In weak inversion $s/b\approx1+B/(2A)$, so $\delta\approx\gamma\phi_tB/(4A^{3/2})$, while $q\approx\gamma B/(2\sqrt A)$. The relative shortfall is $\phi_t/(2A)$.

## 7. A worked transistor

Take $W=L=10$ µm, a 10 nm SiO₂ gate oxide, $N_A=10^{17}$ cm⁻³, $\mu=350$ cm²/Vs and 300 K. With $n_i=10^{10}$ cm⁻³, $\phi_F=0.4167$ V. For an n⁺ polysilicon gate, a silicon gap of 1.12 eV and $5\times10^{10}$ positive oxide charges per cm²,
$$V_{FB}=-(0.56+0.4167)-0.0232=-1.000\ \text{V}.$$
The other constants are $\phi_t=0.02585$ V, $\gamma=0.5276$ V$^{1/2}$ and $\beta=120.9$ µA/V². Source and body are grounded.

**Linear region, $V_G=3$ V, $V_D=1$ V.** Equation (2) gives $\psi_0=1.0166$ V and $\psi_L=1.9932$ V. From (3), $q_0=2.458$ V and $q_L=4.000-1.993-0.740=1.267$ V. The drift integral is
$$3.9060-1.4696-0.6237=1.8127\ \text{V}^2,$$
or 219 µA. Diffusion adds $0.02585\times1.191=0.0308$ V², or 3.7 µA. The total is **223 µA**. The pinned formula (11) gives $120.9\times2.061=249$ µA, which is 11.8% above the sheet result.

**Saturation, $V_G=V_D=3$ V.** Equation (10) gives $\psi_L=3.078$ V. Drift supplies 301.7 µA and diffusion $120.9\times0.02585\times2.458=7.7$ µA, for a total of **309 µA**. A finite-volume solution of (4) with 200 cells gives the same current, 309.38 µA.

The mid-channel potential is 1.622 V, well below the average of the end values, 2.047 V, because most of the rise occurs in the drain half of the channel. From $d\psi/dy=I/(\beta LF')$, the lateral field is about 1 kV/cm at the source and 86 kV/cm at the drain. The latter exceeds $v_{sat}/\mu\approx29$ kV/cm for a rough saturation velocity of $10^7$ cm/s, so it marks a failure of the model rather than a usable local field.

**Weak inversion, $V_G=0.1$ V, $V_D=1$ V.** Both ends sit at $\psi\approx0.6748$ V, and $q_0=1.84\times10^{-5}$ V. Equation (8) gives $120.9\times0.02585\times1.837\times10^{-5}=5.74\times10^{-5}$ µA, or **57 pA**, of which 99.97% is diffusion. With $m=1.327$, equation (9) gives 80.6 mV per decade; differencing the full current gives the same. The drain charges printed for this case and for saturation are at the level of rounding and mean only that $q_L$ is negligible.

**Error of the sheet.** Relative to the Pao–Sah current, the sheet current is low by 1.2% in the linear and saturated cases and by 2.1% in weak inversion. The weak-inversion estimate $\phi_t/(2A)$ gives 1.99% of the sheet current, against an actual 2.13% on that basis. In the linear case the thickness term (13), labelled "Omitted diffusion term" in the numerical output although it is a drift contribution, is 0.63% of the sheet current, and charge screening accounts for the rest. At the source, (14) gives $\delta=16.5$ mV against 17.5 mV from depth integration. Over 13 gate voltages from 0.1 to 3 V, at drain voltages of 1 and 3 V, the largest deficit among these points was 2.5%, at $V_G=0.58$ V and $V_D=1$ V. This is not a ceiling: deeper in weak inversion $\phi_t/(2A)$ grows, and at $V_G=-0.2$ V the deficit is 3.2%.

## 8. Beside a real device

The parameters are rough values for a long test transistor in 3.3 V silicon CMOS; 10 nm is towards the thick end for such an oxide. Real bodies have implanted, nonuniform doping, which changes the square-root terms; that effect is not sized here. Constant mobility is also broken. If mobility varies as the effective normal field to the power $-0.3$ and is held at 350 cm²/Vs at the source, its rise towards the drain increases the saturated current by 5.5%. Electron mobility at these fields, 0.3 to 0.6 MV/cm, usually falls faster than this power, and an empirical curve $\propto1/[1+(E_{eff}/0.9\ \text{MV/cm})^{1.85}]$ gives about 9%. A simple velocity-saturation factor, $1/[1+\mu(\psi_L-\psi_0)/(Lv_{sat})]$, lowers it by 6.7%. With the other parameters fixed, the same factor at $L=0.5$ µm would remove more than half the current, so (6) with constant mobility is not a short-channel model. For a 200 nm junction depth and a critical lateral field of $2v_{sat}/\mu$, the estimated channel shortening at $V_D=3$ V is 1.2% of $L$, which gives a real device a finite output slope.

The electrostatic corrections are also estimates:

- Quantum confinement, with silicon's two valley masses, raises the threshold by about 37 mV. With the flat-band voltage held fixed, that shift would cut the weak-inversion current by a factor $10^{-37.4/80.6}\approx0.34$. At $V_G=0.1$ V the normal field is lower than at threshold, so the shift there is nearer 34 mV and the factor nearer 0.38.
- In strong inversion the lowest quantum level, estimated in a triangular well with the effective normal field, has a mean depth equivalent to 0.46 nm of oxide, nearly 5% of the oxide thickness. Higher levels, also occupied at room temperature, lie deeper. Only the excess over the classical layer depth, which (2) already contains, is a correction.
- Boltzmann statistics put the source surface density at 4.4 times the conduction-band effective density of states, so the electrons are degenerate. Fermi–Dirac statistics raise $\psi_0$ by about 15 mV.
- A gate doped to $10^{20}$ cm⁻³ drops roughly 55 to 70 mV in its own depletion layer at the source end. The abrupt-depletion formula gives only 32 mV (the value in the numerical output), but it fails for a drop of about $2\phi_t$. The first integral of Poisson's equation, as in Section 2, gives 55 mV with Boltzmann statistics and 68 mV with Fermi–Dirac statistics.
- Interface traps at $5\times10^{10}$ eV⁻¹cm⁻² raise the swing by 1.7%.

The oxide field at the source is 3.0 MV/cm, against a rough breakdown field of 10 MV/cm. Ideal barrier tunnelling is negligible beside the drain current; this says nothing about leakage through defects.

At 400 K, with the gap held fixed and mobility taken as $T^{-3/2}$, the saturated current falls to 0.67 of its 300 K value. The current at $V_G=0.1$ V and $V_D=1$ V rises 57-fold. With an empirical $n_i(T)$ for silicon and its shrinking gap the factor is nearer 80, while the saturated ratio moves by only about 1%. The weak-inversion current is thus far more sensitive to temperature and to small threshold shifts than the strong-inversion current. Further values are in the numerical output.

## Values computed for the example and the checks

```
Oxide thickness: 10 nm
Body doping: 1e+17 cm^-3
Width and length: 10 um
Mobility: 350 cm2/Vs
Thermal voltage: 0.02585 V
Oxide capacitance: 0.3453 uF/cm2
Body factor gamma: 0.5276 V^0.5
Bulk potential phi_F: 0.4167 V
Flat-band voltage: -0.9999 V
Prefactor mu Cox W/L: 120.9 uA/V2
weak: VG=0.1 V, VD=1.0 V
  psi source, drain: 0.67482, 0.67483 V
  q source, drain: 1.837e-05, 0 V
  drift, diffusion: 1.536e-08, 5.74e-05 uA
  current: 5.7416e-05 uA; diffusion share 99.97 %
  Pao-Sah: 5.8636e-05 uA; sheet error -2.08 %
linear: VG=3.0 V, VD=1.0 V
  psi source, drain: 1.01663, 1.99316 V
  q source, drain: 2.458, 1.3 V
  drift, diffusion: 219.1, 3.722 uA
  current: 222.81 uA; diffusion share 1.67 %
  Pao-Sah: 225.51 uA; sheet error -1.20 %
saturated: VG=3.0 V, VD=3.0 V
  psi source, drain: 1.01663, 3.07809 V
  q source, drain: 2.458, 1e-15 V
  drift, diffusion: 301.7, 7.68 uA
  current: 309.38 uA; diffusion share 2.48 %
  Pao-Sah: 313.21 uA; sheet error -1.22 %
Finite-volume saturated current: 309.38 uA
Saturated psi at mid-channel: 1.622 V
Largest sheet error: -2.51 % at VG=0.58, VD=1 V
Sheet error, VG=3 VS=1 VD=2 V: -1.29 %
Omitted diffusion term, linear: 0.63 %
Screened charge, numeric and formula: 17.47, 16.53 mV
Swing, numeric and formula: 80.65, 80.63 mV/dec
Pinned-potential excess, linear: 11.8 %
Neglected effects (rough):
Effective field at source: 0.585 MV/cm
Mobility rise toward drain, saturated I: 5.5 %
Velocity saturation, saturated I: -6.7 %
Channel shortening at VD=3 V: 1.2 %
Confinement threshold shift: 37.4 mV
Layer centroid as oxide thickness: 0.46 nm
Surface density over Nc: 4.38
Degeneracy shift of psi: 15.4 mV
Gate depletion drop at 1e20 cm^-3: 32.0 mV
Swing rise from traps, 5e10 /eV cm2: 1.7 %
Oxide field at source: 2.98 MV/cm
Ideal gate tunnelling current: 1e-34 A
Saturated I, 400 K over 300 K: 0.669
Weak I, 400 K over 300 K: 56.9
```
